**Two crossings of competing dielectric damage rates**

The program tests the claim that the rates $A e^{\gamma E}$ and $B e^{-G/E}$ are equal at two positive fields $E$ when $L=\ln(B/A)$ exceeds $2\sqrt{\gamma G}$, with the inverse-field rate larger only between them. Here $A$ and $B$ are rate prefactors, $\gamma$ is the exponential field acceleration and $G$ is the inverse-field constant. For 600 random parameter sets, it asserts that the number and positions of the crossings found from the raw rates agree with the criterion and the root formula. It also asserts the touching case, the slopes of the total rate, both extrapolation errors and the tunnelling exponent against numerical results. For a model of porous SiCOH with a 20 nm gap at 125 °C, the output shows crossings at 3.61 and 6.92 MV/cm. The inverse-field channel is at most 8.5 times faster, at 5 MV/cm. Further lines show how a tunnelling prefactor, field spread, gap width and temperature move the crossings, and how the low-field law and chip size change the lifetime.

## Numerical verification

```python
# Result under test: the damage rates  RE = A exp(gamma E)  and  RI = B exp(-G/E)
# are equal at two positive fields if and only if  L = ln(B/A) > 2 sqrt(gamma G)
# (touching at equality), and RI is the larger one only between those fields.
# E: field in MV/cm; gamma in cm/MV; G in MV/cm; A, B in 1/s, as fractions of
# the critical damage per second, so that lifetime = 1/(RE + RI).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import weibull_min


def roots_formula(L, gamma, G):
    root = np.sqrt(L * L - 4 * gamma * G)
    return np.array([(L - root) / (2 * gamma), (L + root) / (2 * gamma)])


def crossings(rate_e, rate_i, low=0.5, high=15.0, points=1500):
    """Locate all equal-rate fields directly from the two rate functions."""
    def log_ratio(E):
        return np.log(rate_i(E) / rate_e(E))
    grid = np.geomspace(low, high, points)
    values = np.array([log_ratio(E) for E in grid])
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(log_ratio, grid[i], grid[i + 1], xtol=1e-12)
                     for i in places])


# ---- General criterion: raw rates of random parameter sets, A = 1 ----
rng = np.random.default_rng(7)
field_grid = np.geomspace(0.1, 100.0, 6000)
grid_step = np.log(field_grid[1] / field_grid[0])
n_open = n_closed = 0
while n_open + n_closed < 600:
    g, K = rng.uniform(0.5, 6.0), rng.uniform(20.0, 200.0)
    relative_L = rng.uniform(-1.5, 1.5)
    if abs(relative_L - 1) < 1e-3:   # near touching, a window can be too narrow for the grid
        continue
    L_try = relative_L * 2 * np.sqrt(g * K)
    inverse_wins = np.exp(L_try) * np.exp(-K / field_grid) > np.exp(g * field_grid)
    changes = np.where(inverse_wins[1:] != inverse_wins[:-1])[0]
    assert not inverse_wins[0] and not inverse_wins[-1]
    if L_try > 2 * np.sqrt(g * K):
        assert len(changes) == 2
        found = np.log(field_grid[changes])
        expected = np.log(roots_formula(L_try, g, K))
        assert np.all(np.abs(found - expected) < 1.01 * grid_step)
        n_open += 1
    else:
        assert len(changes) == 0
        n_closed += 1
assert n_open > 50 and n_closed > 50

# ---- Worked example ----
A, B, gamma, G = 1e-13, 2e5, 4.0, 100.0
spacing_nm, T_test, E_use = 20.0, 398.15, 0.5


def rate_E(E):
    return A * np.exp(gamma * E)


def rate_I(E):
    return B * np.exp(-G / E)


def total(E):
    return rate_E(E) + rate_I(E)


def f(E):
    return np.log(B / A) - G / E - gamma * E


L = np.log(B / A)
threshold = 2 * np.sqrt(gamma * G)
M = L - threshold
E_star = np.sqrt(G / gamma)
E_lo, E_hi = roots_formula(L, gamma, G)
direct = crossings(rate_E, rate_I)
assert len(direct) == 2 and np.allclose(direct, [E_lo, E_hi], rtol=1e-9)
best = minimize_scalar(lambda E: -np.log(rate_I(E) / rate_E(E)),
                       bounds=(1, 15), method="bounded", options={"xatol": 1e-9})
assert abs(best.x - E_star) < 1e-5 and abs(-best.fun - M) < 1e-9
# symmetry of the window on a logarithmic field axis
half_width = np.arccosh(L / threshold)
assert np.allclose(np.log(direct / best.x), [-half_width, half_width], atol=1e-5)
# touching case: largest rate ratio is one
B_min = A * np.exp(threshold)
touch = minimize_scalar(lambda E: -B_min * np.exp(-G / E) / rate_E(E),
                        bounds=(1, 15), method="bounded", options={"xatol": 1e-9})
assert abs(-touch.fun - 1) < 1e-9
# largest gamma that still leaves a window
gamma_max = L**2 / (4 * G)
for factor, count in ((0.999, 2), (1.001, 0)):
    assert len(crossings(lambda E: A * np.exp(factor * gamma_max * E), rate_I)) == count


# ---- Field acceleration and extrapolation from E_star ----
def log_slope(E, h=1e-4):
    return (np.log(total(E + h)) - np.log(total(E - h))) / (2 * h)


slope_star, slope_lo, slope_hi = [log_slope(E) for E in (E_star, E_lo, E_hi)]
assert abs(slope_star - gamma) < 1e-6
assert abs(slope_lo - (gamma + G / E_lo**2) / 2) < 1e-6
assert abs(slope_hi - (gamma + G / E_hi**2) / 2) < 1e-6
E_mid = 2.0
pessimism, log10_optimism = {}, {}
for Eu in (E_use, E_mid):
    ln_life = -np.log(total(Eu))
    ln_life_E = -np.log(total(E_star)) + slope_star * (E_star - Eu)
    ln_life_I = -np.log(total(E_star)) + slope_star * E_star**2 * (1 / Eu - 1 / E_star)
    pessimism[Eu] = np.exp(ln_life - ln_life_E)
    log10_optimism[Eu] = (ln_life_I - ln_life) / np.log(10)
    assert np.isclose(pessimism[Eu], (1 + np.exp(M)) / (1 + np.exp(f(Eu))), rtol=1e-4)
    assert np.isclose(log10_optimism[Eu],
                      np.log10((1 + np.exp(-f(Eu))) / (1 + np.exp(-M))), atol=1e-4)


# ---- Breakdown during a linear field ramp: accumulated damage reaches one ----
def ramp_breakdown(rate, ramp):
    return brentq(lambda top: quad(rate, 1e-3, top, epsabs=1e-12, limit=200)[0] / ramp - 1,
                  4.0, 12.0)


ramp = 1.0
assert abs(ramp_breakdown(rate_E, ramp) - np.log(1 + gamma * ramp / A) / gamma) < 1e-6
E_bd = ramp_breakdown(total, ramp)

# ---- E^2 prefactor of the tunnelling channel, normalized at E_star ----
cross_pref = crossings(rate_E, lambda E: rate_I(E) * (E / E_star)**2)

# ---- Spread of the local field: damage rates averaged over a normal spread ----
# The quadrature nodes all lie at positive field. The far tail of the normal
# spread, where the average of exp(-G/E) would diverge, is thereby left out.
spread = 0.05
z, w = np.polynomial.hermite_e.hermegauss(24)
w = w / w.sum()


def averaged(rate):
    return lambda E: np.sum(w * rate(E * (1 + spread * z)))


assert np.isclose(averaged(rate_E)(5.0),
                  rate_E(5.0) * np.exp((gamma * 5.0 * spread)**2 / 2), rtol=1e-9)
cross_spread = crossings(averaged(rate_E), averaged(rate_I))
narrow = 0.9
cross_narrow = crossings(lambda E: rate_E(E / narrow), lambda E: rate_I(E / narrow))

# ---- Temperature: gamma ~ 1/T, A activated, inverse-field channel fixed ----
kB_eV = const.k / const.e
enthalpy = 1.1


def thermal(T):
    A_T = A * np.exp(-enthalpy / kB_eV * (1 / T - 1 / T_test))
    return A_T, gamma * T_test / T


def margin(T):
    A_T, gamma_T = thermal(T)
    return np.log(B / A_T) - 2 * np.sqrt(gamma_T * G)


T_cool = 358.15
A_c, gamma_c = thermal(T_cool)
cross_cool = crossings(lambda E: A_c * np.exp(gamma_c * E), rate_I)
T_close = brentq(margin, T_test, 700.0)
for T, count in ((T_close - 1, 2), (T_close + 1, 0)):
    A_T, gamma_T = thermal(T)
    assert len(crossings(lambda E: A_T * np.exp(gamma_T * E), rate_I)) == count

# ---- Barrier implied if all of G is a tunnelling exponent ----
# Only carriers at the Fermi level are counted. At the test temperature,
# thermally excited carriers would dominate this channel at low field.
mass_ratio = 0.4
mass = mass_ratio * const.m_e
barrier = (3 * const.e * const.hbar * G * 1e8 / (4 * np.sqrt(2 * mass)))**(2 / 3) / const.e


def tunnel_exponent(E):
    """2 * integral of kappa through the tilted barrier; E in MV/cm, x in nm."""
    end = min(spacing_nm, barrier / (0.1 * E))      # 1 MV/cm = 0.1 V/nm

    def kappa(x):
        height = max(barrier - 0.1 * E * x, 0.0) * const.e
        return np.sqrt(2 * mass * height) / const.hbar * 1e-9
    return 2 * quad(kappa, 0, end, limit=200)[0]


for E in (2.0, E_lo, E_hi):
    assert np.isclose(tunnel_exponent(E), G / E, rtol=1e-6)
E_trapezoid = barrier / (0.1 * spacing_nm)
exponent_use = tunnel_exponent(E_use)
assert E_use < E_trapezoid < E_lo and exponent_use < G / E_use
ln_ratio_use_trap = L - exponent_use - gamma * E_use
assert ln_ratio_use_trap < -20

# ---- Square-root-field law matched in value and slope at the lower crossing ----
g_root = 2 * gamma * np.sqrt(E_lo)
rate_root_use = rate_E(E_lo) * np.exp(g_root * (np.sqrt(E_use) - np.sqrt(E_lo)))
root_factor = rate_E(E_use) / rate_root_use
assert np.isclose(np.log(root_factor), gamma * (np.sqrt(E_lo) - np.sqrt(E_use))**2)

# ---- Weakest-link scaling of the characteristic lifetime ----
n_links, beta = 1e5, 1.5
life_factor = brentq(lambda t: n_links * weibull_min.logsf(t, beta) + 1, 1e-9, 1.0,
                     xtol=1e-15)
assert np.isclose(life_factor, n_links**(-1 / beta), rtol=1e-6)
year = const.year


def pair(values):
    assert len(values) == 2
    return f"{values[0]:.3f} and {values[1]:.3f} MV/cm"


print(f"random sets tested: {n_open} with two crossings, {n_closed} with none")
print(f"A = {A:.1e} 1/s, B = {B:.1e} 1/s, gamma = {gamma:.1f} cm/MV, G = {G:.0f} MV/cm")
print(f"spacing = {spacing_nm:.0f} nm, test temperature = {T_test:.2f} K")
print(f"L = ln(B/A) = {L:.4f}, 2 sqrt(gamma G) = {threshold:.4f}, margin M = {M:.4f}")
print(f"E_star = {E_star:.3f} MV/cm, largest ratio RI/RE = exp(M) = {np.exp(M):.3f}")
print(f"discriminant L^2 - 4 gamma G = {L*L - 4*gamma*G:.3f}, root {np.sqrt(L*L - 4*gamma*G):.4f}")
print(f"crossings by formula: {pair([E_lo, E_hi])}")
print(f"crossings from raw rates: {pair(direct)}")
print(f"voltages at crossings: {0.1*E_lo*spacing_nm:.2f} and {0.1*E_hi*spacing_nm:.2f} V")
print(f"log half-width u = {half_width:.4f}, E+/E- = {E_hi/E_lo:.3f}")
print(f"smallest B for a window = {B_min:.3e} 1/s")
print(f"largest gamma for a window = {gamma_max:.3f} cm/MV")
for E in (E_use, E_mid, E_lo, E_star, E_hi, 8.0):
    print(f"E={E:.3f} MV/cm: RE={rate_E(E):.3e}, RI={rate_I(E):.3e} 1/s, "
          f"life={1/total(E):.3e} s, f={f(E):.3f}")
print(f"d ln(rate)/dE at E-, E*, E+ = {slope_lo:.3f}, {slope_star:.3f}, {slope_hi:.3f} cm/MV")
print(f"G/E^2 at E-, E+ = {G/E_lo**2:.3f}, {G/E_hi**2:.3f} cm/MV")
for Eu in (E_use, E_mid):
    print(f"from E* to {Eu:.1f} MV/cm: true life / E-law life = {pessimism[Eu]:.3f}; "
          f"log10(1/E-law life / true life) = {log10_optimism[Eu]:.2f}")
print(f"life at use field {E_use:.1f} MV/cm = {1/total(E_use)/year:.3e} years")
print(f"ramp {ramp:.1f} MV/cm per s: breakdown at {E_bd:.3f} MV/cm")
print(f"with E^2 prefactor: {pair(cross_pref)}")
print(f"with {100*spread:.0f}% field spread: {pair(cross_spread)}")
print(f"gap {100*(1-narrow):.0f}% narrower, nominal field: {pair(cross_narrow)}")
print(f"assumed zero-field activation energy = {enthalpy:.1f} eV")
print(f"at {T_cool:.2f} K: gamma = {gamma_c:.3f} cm/MV, A = {A_c:.3e} 1/s")
print(f"at {T_cool:.2f} K: M = {margin(T_cool):.3f}, crossings {pair(cross_cool)}")
print(f"life at use field at {T_cool:.2f} K = "
      f"{1/(A_c*np.exp(gamma_c*E_use) + rate_I(E_use))/year:.3e} years")
print(f"window closes on heating at {T_close:.1f} K")
print(f"implied barrier for mass {mass_ratio:.1f} m_e = {barrier:.3f} eV")
print(f"barrier trapezoidal below {E_trapezoid:.3f} MV/cm")
print(f"exponent at use field: G/E = {G/E_use:.1f}, trapezoid = {exponent_use:.1f}")
print(f"ln(RI/RE) at use field with trapezoid, cold carriers only = {ln_ratio_use_trap:.1f}")
print(f"sqrt(E) law instead of E law: life at use field longer by {root_factor:.1f} times")
print(f"{n_links:.0e} links, Weibull slope {beta:.1f}: life times {life_factor:.3e}")
print(f"scaled life at use field, {T_test:.2f} K = {life_factor/total(E_use)/year:.2f} years")
print("success")
```

Running it gives:

```
random sets tested: 94 with two crossings, 506 with none
A = 1.0e-13 1/s, B = 2.0e+05 1/s, gamma = 4.0 cm/MV, G = 100 MV/cm
spacing = 20 nm, test temperature = 398.15 K
L = ln(B/A) = 42.1397, 2 sqrt(gamma G) = 40.0000, margin M = 2.1397
E_star = 5.000 MV/cm, largest ratio RI/RE = exp(M) = 8.497
discriminant L^2 - 4 gamma G = 175.753, root 13.2572
crossings by formula: 3.610 and 6.925 MV/cm
crossings from raw rates: 3.610 and 6.925 MV/cm
voltages at crossings: 7.22 and 13.85 V
log half-width u = 0.3256, E+/E- = 1.918
smallest B for a window = 2.354e+04 1/s
largest gamma for a window = 4.439 cm/MV
E=0.500 MV/cm: RE=7.389e-13, RI=2.768e-82 1/s, life=1.353e+12 s, f=-159.860
E=2.000 MV/cm: RE=2.981e-10, RI=3.857e-17 1/s, life=3.355e+09 s, f=-15.860
E=3.610 MV/cm: RE=1.870e-07, RI=1.870e-07 1/s, life=2.674e+06 s, f=0.000
E=5.000 MV/cm: RE=4.852e-05, RI=4.122e-04 1/s, life=2.170e+03 s, f=2.140
E=6.925 MV/cm: RE=1.070e-01, RI=1.070e-01 1/s, life=4.674e+00 s, f=0.000
E=8.000 MV/cm: RE=7.896e+00, RI=7.453e-01 1/s, life=1.157e-01 s, f=-2.360
d ln(rate)/dE at E-, E*, E+ = 5.836, 4.000, 3.043 cm/MV
G/E^2 at E-, E+ = 7.672, 2.085 cm/MV
from E* to 0.5 MV/cm: true life / E-law life = 9.497; log10(1/E-law life / true life) = 69.38
from E* to 2.0 MV/cm: true life / E-law life = 9.497; log10(1/E-law life / true life) = 6.84
life at use field 0.5 MV/cm = 4.291e+04 years
ramp 1.0 MV/cm per s: breakdown at 7.754 MV/cm
with E^2 prefactor: 3.779 and 7.299 MV/cm
with 5% field spread: 3.454 and 6.576 MV/cm
gap 10% narrower, nominal field: 3.249 and 6.232 MV/cm
assumed zero-field activation energy = 1.1 eV
at 358.15 K: gamma = 4.447 cm/MV, A = 2.786e-15 1/s
at 358.15 K: M = 3.546, crossings 3.156 and 7.126 MV/cm
life at use field at 358.15 K = 1.232e+06 years
window closes on heating at 494.5 K
implied barrier for mass 0.4 m_e = 1.750 eV
barrier trapezoidal below 0.875 MV/cm
exponent at use field: G/E = 200.0, trapezoid = 143.9
ln(RI/RE) at use field with trapezoid, cold carriers only = -103.8
sqrt(E) law instead of E law: life at use field longer by 296.7 times
1e+05 links, Weibull slope 1.5: life times 4.642e-04
scaled life at use field, 398.15 K = 19.92 years
success
```
